# Why a Semilocal Functional Divides One Electron Between Two Distant Donors: a program that tests the result

```python
"""
Result under test: a semilocal functional (PBE) spreads one electron over two
distant equivalent donors, because the energy f(q) of a donor holding q
electrons lies below the straight line between q = 0 and q = 1.
Two-site law: W(p) = f(p) + f(1-p) + p(1-p)/R, with p the share on one site.
A site energy difference D gives slope(p) - slope(1-p) + (1-2p)/R = D.
Units inside: effective atomic units of a donor with mass m and dielectric
constant eps: length eps*a0/m, energy Hartree*m/eps^2. The donor is then a
unit point charge, which pyscf labels H. Orbitals are axially symmetric.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import dft, gto

PBE = "PBE,PBE"
S_EXPONENTS = [0.02 * 2.3**k for k in range(12)]
P_EXPONENTS = [0.04, 0.12, 0.36, 1.08]
BASIS = {"H": [[0, [a, 1.0]] for a in S_EXPONENTS]
         + [[1, [a, 1.0]] for a in P_EXPONENTS]}


class Donors:
    """One or two unit point charges on the z axis."""

    def __init__(self, positions):
        self.mol = gto.M(atom=[["H", (0.0, 0.0, z)] for z in positions],
                         unit="Bohr", basis=BASIS, spin=1,
                         charge=len(positions) - 1, verbose=0)
        mol = self.mol
        labels = [s.strip() for s in mol.ao_labels()]
        keep = [i for i, s in enumerate(labels)
                if not s.endswith(("x", "y"))]
        pair = np.ix_(keep, keep)
        self.left = np.array([labels[i].startswith("0") for i in keep])
        self.h = (mol.intor("int1e_kin") + mol.intor("int1e_nuc"))[pair]
        self.s = mol.intor("int1e_ovlp")[pair]
        self.z = mol.intor("int1e_r")[2][pair]
        n = len(keep)
        eri = mol.intor("int2e")[np.ix_(keep, keep, keep, keep)]
        self.eri = np.ascontiguousarray(eri).reshape(n * n, n * n)
        grid = dft.gen_grid.Grids(mol)
        grid.atom_grid = {"H": (60, 110)}
        grid.prune = None
        grid.build()
        ao = dft.numint.eval_ao(mol, grid.coords, deriv=1)
        self.ao = np.ascontiguousarray(ao[:, :, keep])
        self.weights = grid.weights
        self.repulsion = mol.energy_nuc()
        self.levels, self.orbitals = eigh(self.h, self.s)

    def hartree(self, c, q):
        n = len(c)
        jc = (self.eri @ np.outer(c, c).ravel()).reshape(n, n) @ c
        return 0.5 * q**2 * (c @ jc), 2 * q**2 * jc

    def semilocal(self, c, q, xc):
        phi = self.ao @ c
        rho = np.zeros((2, 4, phi.shape[1]))
        rho[0, 0] = q * phi[0]**2
        rho[0, 1:] = 2 * q * phi[0] * phi[1:]
        exc, vxc = dft.libxc.eval_xc(xc, rho, spin=1, deriv=1)[:2]
        dense = rho[0, 0] > 1e-12
        exc = np.where(dense, exc, 0.0)
        v_rho = np.where(dense, vxc[0][:, 0], 0.0)
        v_sigma = np.where(dense, vxc[1][:, 0], 0.0)
        w = self.weights
        b = np.empty_like(phi)
        b[0] = w * (v_rho * phi[0]
                    + 2 * v_sigma * np.sum(rho[0, 1:] * phi[1:], axis=0))
        b[1:] = 2 * w * v_sigma * phi[0] * rho[0, 1:]
        gradient = 2 * q * (b.ravel() @ self.ao.reshape(-1, len(c)))
        return np.sum(w * rho[0, 0] * exc), gradient

    def minimum(self, q, xc=PBE, exact_exchange=0.0, field=0.0):
        """Lowest energy with q electrons, orbital energy, left share."""
        h = self.h + field * self.z
        scale = 1 / np.sqrt(self.levels - self.levels[0] + 0.3)

        def total(c):
            e_h, g_h = self.hartree(c, q)
            e_x, g_x = self.semilocal(c, q, xc)
            hc = h @ c
            keep_h = 1 - exact_exchange
            return (q * (c @ hc) + keep_h * e_h + e_x,
                    2 * q * hc + keep_h * g_h + g_x)

        def objective(x):
            y = scale * x
            norm = np.linalg.norm(y)
            y = y / norm
            e, g = total(self.orbitals @ y)
            g = self.orbitals.T @ g
            g = g - (g @ y) * y
            return e / q, scale * g / (norm * q)

        start = np.zeros(len(scale))
        start[0] = 1 / scale[0]
        found = minimize(objective, start, jac=True, method="L-BFGS-B",
                         options=dict(maxiter=400, gtol=1e-7, ftol=1e-15))
        assert np.max(np.abs(found.jac)) < 1e-4, "minimisation unfinished"
        y = scale * found.x
        c = self.orbitals @ (y / np.linalg.norm(y))
        e, g = total(c)
        return e + self.repulsion, (c @ g) / (2 * q), self.left_share(c)

    def left_share(self, c):
        return float(np.sum((c * (self.s @ c))[self.left]))


# Rough GaN-like donor parameters and the chosen geometry
mass, eps = 0.20, 9.5
spacing_nm, far_nm = 30.0, 45.0
fields_kv_cm = [1.0, 2.0]
a0_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
length_nm = eps / mass * a0_nm
mev = 1000 * hartree_ev * mass / eps**2
R, R_far = spacing_nm / length_nm, far_nm / length_nm

# One donor with fractional charge
one = Donors([0.0])
assert abs(one.levels[0] + 0.5) < 2e-4
shares = np.linspace(0, 1, 21)
solved = [one.minimum(q) for q in shares[1:]]
f = np.array([0.0] + [r[0] for r in solved])
slope = np.array([one.levels[0]] + [r[1] for r in solved])
f_half, f_one = f[10], f[20]
reference = dft.UKS(one.mol)
reference.xc = PBE
assert abs(reference.kernel() - f_one) < 1e-4
assert abs(f_one + 0.5) < 3e-3                      # good at the integer
assert abs((f[13] - f[11]) / 0.1 - slope[12]) < 1e-3  # slope = orbital energy
bias = 2 * f_half - f_one
assert bias < -0.05                                 # bad at one half

# Shape of f: concave close to the empty shell, convex beyond
small = [one.minimum(q)[0] for q in (0.01, 0.02, 0.03)]
assert small[0] - 2 * small[1] + small[2] < 0
assert np.all(np.diff(f, 2)[4:] > 0)
inflection = minimize_scalar(lambda q: one.minimum(q)[1], method="bounded",
                             bounds=(0.01, 0.4), options=dict(xatol=0.003)).x

# Cause: self-repulsion and semilocal energy at a frozen orbital
bare = one.orbitals[:, 0]
h_half, h_one = [one.hartree(bare, q)[0] for q in (0.5, 1.0)]
x_half, x_one = [one.semilocal(bare, q, PBE)[0] for q in (0.5, 1.0)]
assert abs(h_one - 5 / 16) < 1e-3
bias_h, bias_x = 2 * h_half - h_one, 2 * x_half - x_one
power = np.log2(x_one / x_half)
assert 1 < power < 2
assert 0.5 < (bias_h + bias_x) / bias < 1.2
hybrid = [one.minimum(q, "0.75*PBE,PBE", 0.25)[0] for q in (0.5, 1.0)]
bias_hybrid = 2 * hybrid[0] - hybrid[1]
assert 0.6 < bias_hybrid / bias < 0.9

# Two donors: full two-centre minimisation against the one-donor law
two, two_far = Donors([-R / 2, R / 2]), Donors([-R_far / 2, R_far / 2])
W = f + f[::-1] + shares * (1 - shares) / R
assert np.all(np.diff(W[:11]) < 0)                  # falls to even division
gain, gain_law = two.minimum(1.0)[0] - f_one, bias + 1 / (4 * R)
gain_far = two_far.minimum(1.0)[0] - f_one
gain_far_law = bias + 1 / (4 * R_far)
assert abs(gain - gain_law) < 2e-3
assert abs(gain_far - gain_far_law) < 2e-3
assert gain_far < gain < 0
splitting = two.levels[1] - two.levels[0]
assert abs(splitting / (4 * R * np.exp(-R - 1)) - 1) < 0.3

# A weak field makes the left site lower
slope_at = CubicSpline(shares[1:], slope[1:])
rows = []
for kv_cm in fields_kv_cm:
    tilt_mev = kv_cm * 1e5 * spacing_nm * 1e-9 * 1000
    tilt = tilt_mev / mev
    exact_c = eigh(two.h + tilt / R * two.z, two.s)[1][:, 0]
    exact = two.left_share(exact_c)
    direct = two.minimum(1.0, field=tilt / R)[2]
    law = brentq(lambda p: slope_at(p) - slope_at(1 - p)
                 + (1 - 2 * p) / R - tilt, 0.5, 0.94)
    assert exact > 0.99
    assert abs(direct - law) < 0.015
    assert direct < 0.9
    rows.append((kv_cm, tilt_mev, exact, direct, law))
full_tilt = np.max((W[-1] - W[10:-1]) / (1 - shares[10:-1]))
assert full_tilt > 10 * splitting

# Sizes of neglected effects, with rough GaN-like inputs
k_mev = 1000 * const.k / const.e
cold, room, growth = 4.0, 300.0, 1300.0
phonon_mev, eps_fast, gap_ev, anisotropy = 90.0, 5.3, 3.4, 0.9
binding = 0.5 * mev
phonon_au = phonon_mev / 1000 / hartree_ev
frohlich = (0.5 * np.sqrt(2 * mass * phonon_au) / phonon_au
            * (1 / eps_fast - 1 / eps))
ion_field = const.e / (4 * np.pi * const.epsilon_0 * eps
                       * (spacing_nm * 1e-9)**2) / 1e5
field_au = rows[-1][1] / mev / R
ionise_log10 = -2 / (3 * field_au) / np.log(10)

print(f"mass {mass:.2f} m_e, dielectric constant {eps:.1f} (rough)")
print(f"effective Bohr radius: {length_nm:.3f} nm")
print(f"effective Hartree: {mev:.2f} meV")
print(f"donor binding energy: {binding:.2f} meV")
print(f"spacing: {spacing_nm:.0f} nm = {R:.2f} effective radii")
print("One donor, PBE: q, f(q) in meV, depth below chord in meV")
for i in (0, 5, 10, 15, 20):
    print(f"  {shares[i]:.2f} {f[i]*mev:9.3f} "
          f"{(shares[i]*f_one - f[i])*mev:8.3f}")
print(f"slope at q=0+ (bare level): {slope[0]*mev:.2f} meV")
print(f"slope at q=1: {slope[-1]*mev:.2f} meV")
print(f"f is concave below q = {inflection:.3f}")
print(f"2f(1/2)-f(1), PBE: {bias*mev:.3f} meV")
print(f"2f(1/2)-f(1), PBE0: {bias_hybrid*mev:.3f} meV")
print(f"frozen orbital, Hartree part: {bias_h*mev:.3f} meV")
print(f"frozen orbital, xc part: {bias_x*mev:.3f} meV")
print(f"frozen orbital, sum: {(bias_h+bias_x)*mev:.3f} meV")
print(f"xc power between q=1/2 and 1: {power:.3f}")
print("Even division minus localised, PBE: direct, law (meV)")
print(f"  {spacing_nm:.0f} nm: {gain*mev:.3f}, {gain_law*mev:.3f}")
print(f"  {far_nm:.0f} nm: {gain_far*mev:.3f}, {gain_far_law*mev:.3f}")
print(f"site repulsion at {spacing_nm:.0f} nm: {mev/(4*R):.3f} meV")
print(f"exact tunnelling splitting: {splitting*mev*1000:.2f} ueV")
print("Field kV/cm, tilt meV, lower-site share: exact, PBE, law")
for kv_cm, tilt_mev, exact, direct, law in rows:
    print(f"  {kv_cm:.1f} {tilt_mev:.2f} {exact:.4f} {direct:.4f} {law:.4f}")
print(f"PBE tilt for full localisation: {full_tilt*mev:.2f} meV")
print("Neglected effects (rough inputs)")
print(f"kT at {cold:.0f} K: {k_mev*cold:.3f} meV")
print(f"upper/lower thermal ratio, first field: "
      f"{np.exp(-rows[0][1]/(k_mev*cold)):.1e}")
print(f"kT at {room:.0f} K: {k_mev*room:.1f} meV")
print(f"kT at growth, {growth:.0f} K: {k_mev*growth:.1f} meV")
print(f"anisotropy ratio {anisotropy:.1f}: level shift "
      f"{mev/6*(anisotropy-1):.2f} meV")
print(f"phonon energy {phonon_mev:.0f} meV, fast constant {eps_fast:.1f}")
print(f"Frohlich coupling: {frohlich:.2f}")
print(f"phonon mass effect on binding: {binding*frohlich/6:.2f} meV")
print(f"binding/gap (gap {gap_ev:.1f} eV): {binding/1000/gap_ev:.4f}")
print(f"log10 field-ionisation factor, second field: {ionise_log10:.0f}")
print(f"donor density 1/R^3: {1/(spacing_nm*1e-7)**3:.2e} cm^-3")
print(f"radius/spacing (metallic near 0.25): {1/R:.3f}")
print(f"field of one ion at {spacing_nm:.0f} nm: {ion_field:.2f} kV/cm")
print("done: every assertion held")
```

Output:

```
mass 0.20 m_e, dielectric constant 9.5 (rough)
effective Bohr radius: 2.514 nm
effective Hartree: 60.30 meV
donor binding energy: 30.15 meV
spacing: 30 nm = 11.94 effective radii
One donor, PBE: q, f(q) in meV, depth below chord in meV
  0.00     0.000   -0.000
  0.25    -9.735    2.198
  0.50   -18.285    3.210
  0.75   -25.095    2.482
  1.00   -30.150    0.000
slope at q=0+ (bare level): -30.15 meV
slope at q=1: -16.83 meV
f is concave below q = 0.082
2f(1/2)-f(1), PBE: -6.419 meV
2f(1/2)-f(1), PBE0: -4.738 meV
frozen orbital, Hartree part: -9.422 meV
frozen orbital, xc part: 3.263 meV
frozen orbital, sum: -6.159 meV
xc power between q=1/2 and 1: 1.275
Even division minus localised, PBE: direct, law (meV)
  30 nm: -5.159, -5.156
  45 nm: -5.578, -5.577
site repulsion at 30 nm: 1.263 meV
exact tunnelling splitting: 6.95 ueV
Field kV/cm, tilt meV, lower-site share: exact, PBE, law
  1.0 3.00 1.0000 0.5646 0.5649
  2.0 6.00 1.0000 0.6302 0.6307
PBE tilt for full localisation: 16.38 meV
Neglected effects (rough inputs)
kT at 4 K: 0.345 meV
upper/lower thermal ratio, first field: 1.7e-04
kT at 300 K: 25.9 meV
kT at growth, 1300 K: 112.0 meV
anisotropy ratio 0.9: level shift -1.01 meV
phonon energy 90 meV, fast constant 5.3
Frohlich coupling: 0.46
phonon mass effect on binding: 2.30 meV
binding/gap (gap 3.4 eV): 0.0089
log10 field-ionisation factor, second field: -35
donor density 1/R^3: 3.70e+16 cm^-3
radius/spacing (metallic near 0.25): 0.084
field of one ion at 30 nm: 1.68 kV/cm
done: every assertion held
```
